# Step pairing and wavelength selection with direct vapour exchange

## A train simple enough to see through

Consider parallel straight steps descending along $+x$, at positions $x_n$. Terrace $n$ lies between steps $n$ and $n+1$ and has width $w_n=x_{n+1}-x_n$; the uniform train has $w_n=l$. Suppose that each step collects every atom deposited on the terrace behind it, which is its upper terrace, and none from the terrace in front. If $F$ atoms land per unit area and time, and each occupies an area $\Omega$ in the crystal, this supply moves the step at speed $\Omega F w_{n-1}$.

Displace the steps by $\varepsilon\cos(np)$, where $p$ is the phase between neighbours, and look at the crest, $n=0$. Both neighbours are displaced by $\varepsilon\cos p$. The terrace behind the crest step is therefore wider than $l$ by

$$\varepsilon-\varepsilon\cos p=\varepsilon s,\qquad s=1-\cos p,$$

and the terrace in front is narrower by the same amount. The extra supply gives the crest an extra speed $\Omega F s\,\varepsilon$, so the displacement grows at a rate $\Omega F s$.

Now let neighbouring steps repel, and let each step lose or gain atoms directly from a common vapour. The repulsive force on the crest step is proportional to the difference between its two terrace widths, which is $2\varepsilon s$. If exchange with the vapour responds linearly to that force, the crest is pushed back at a speed $A s\,\varepsilon$, with $A$ a constant to be found. The net growth rate is

$$(\Omega F-A)\,s .$$

The competition decides the sign of the bracket and leaves the shape in $p$ untouched. If $\Omega F>A$, every mode with $p\neq0$ grows, and the fastest has the largest $s$. That is $s=2$ at $p=\pi$, where alternate steps move in opposite directions and the train forms pairs.

Two features make this train special: one-sided attachment, and the absence of any atom transfer between steps. Both are relaxed below.

## Contribution 1: the restoring force

Let the repulsion energy per unit step length be $U(w)=G/w^2$, between nearest neighbours for now. The energy per length of the train is $E=\sum_n U(x_{n+1}-x_n)$. Position $x_n$ enters two terms, with opposite signs:

$$\frac{\partial E}{\partial x_n}=U'(w_{n-1})-U'(w_n).$$

Each added atom advances the step over an area $\Omega$, so the chemical potential of step $n$, relative to an isolated straight step, is

$$\mu_n=\Omega\,[U'(w_{n-1})-U'(w_n)].$$

It vanishes in the uniform train. For a small mode write $x_n=nl+vt+X_n$ with $X_n=\varepsilon e^{inp+\lambda t}$. Then

$$\delta w_n=(e^{ip}-1)X_n,\qquad \delta w_{n-1}=(1-e^{-ip})X_n .$$

With $U''$ taken at $w=l$, where $U''=6G/l^4$,

$$\mu_n=\Omega U''(2-e^{ip}-e^{-ip})X_n=2\Omega U''s\,X_n. \tag{1}$$

A step displaced towards its front neighbour has a raised chemical potential and tends to lose atoms. This is one factor of $s$. How many more appear depends on where the atoms go.

## Contribution 2: direct exchange with the vapour

Let $\theta$ be the temperature expressed as an energy, so that Boltzmann's constant is one in the algebra. Let $\Gamma_v$ be the equilibrium exchange rate of atoms between step and vapour, per unit step length. If the vapour's chemical potential exceeds that of an isolated step by $\Delta$, and both $|\Delta|$ and $|\mu_n|$ are small beside $\theta$, the step speed from this route is

$$v_n^{\rm vap}=\Omega\Gamma_v\,\frac{\Delta-\mu_n}{\theta}. \tag{2}$$

The constant $\Delta$ contributes uniform growth and drops out of the perturbation. Inserting (1),

$$\delta v_n^{\rm vap}=-A s\,X_n,\qquad A=\frac{2\Omega^2\Gamma_vU''}{\theta}. \tag{3}$$

No second factor of $s$ arises, because each step compares its own $\mu_n$ with one fixed reservoir level. An atom shed by a crowded step need not be taken up by its neighbour. This requires the vapour to be well mixed along the train. If the vapour is locally depleted, $\Delta$ varies from step to step and (3) no longer follows.

## Contribution 3: atoms that travel over the terraces

Let $c$ be the adatom density, $c_0$ its equilibrium value beside an isolated step, $u=c/c_0-1$ the relative excess, and $M=Dc_0$, with $D$ the diffusion coefficient. Neglect desorption from terraces, and let the density adjust quickly compared with step motion. On terrace $n$, measured from step $n$ at $x=0$ to step $n+1$ at $x=w$,

$$M u''+F=0 .$$

The density in equilibrium with step $n$ is $c_0(1+m_n)$, where $m_n=\mu_n/\theta$ is small. A step takes atoms from its lower terrace with rate coefficient $g_+$ and from its upper terrace with $g_-$, both per unit step length. Let $j_+$ be the flux into step $n$ from this terrace and $j_-$ that into step $n+1$:

$$j_+=Mu'(0)=g_+[u(0)-m_n],\qquad j_-=-Mu'(w)=g_-[u(w)-m_{n+1}].$$

One integration gives $Mu'(x)=j_+-Fx$, hence $j_-=Fw-j_+$: all deposited atoms reach one edge or the other. A second integration gives

$$u(w)-u(0)=\frac{j_+w}{M}-\frac{Fw^2}{2M}.$$

Replace the edge values by $u(0)=m_n+j_+/g_+$ and $u(w)=m_{n+1}+(Fw-j_+)/g_-$, and collect the terms in $j_+$:

$$j_+=\frac{1}{R}\left[Fw\left(\frac1{g_-}+\frac{w}{2M}\right)+m_{n+1}-m_n\right],\qquad R(w)=\frac1{g_+}+\frac1{g_-}+\frac wM. \tag{4}$$

Subtracting this from $Fw$,

$$j_-=\frac{1}{R}\left[Fw\left(\frac1{g_+}+\frac{w}{2M}\right)-m_{n+1}+m_n\right]. \tag{5}$$

$R$ acts as a resistance: two attachment resistances in series with one for diffusion. The terms in $F$ describe how the deposit is divided. The terms in $m$ describe transfer from a step of high chemical potential to its neighbour. They have different effects and are taken separately.

### The division of the deposit

Denote the parts of $j_\pm$ proportional to $F$ by $\phi_\pm(w)$. Step $n$ receives $\phi_+(w_n)$ from the front and $\phi_-(w_{n-1})$ from behind. The perturbed speed is

$$\Omega\left[\phi_+'(e^{ip}-1)+\phi_-'(1-e^{-ip})\right]X_n .$$

The real parts of the two phase factors are $-s$ and $+s$. The real growth rate is thus $Bs$, with $B=\Omega(\phi_-'-\phi_+')$ at $w=l$. From (4) and (5) the diffusion terms cancel in the difference:

$$\phi_--\phi_+=F\left(\frac1{g_+}-\frac1{g_-}\right)\frac{w}{R}.$$

Since $R'=1/M$,

$$\frac{d}{dw}\frac wR=\frac{R-w/M}{R^2}=\frac{1/g_++1/g_-}{R^2}.$$

Multiplying the two brackets, and then numerator and denominator by $g_+^2g_-^2$,

$$B=\Omega F\,\frac{g_-^2-g_+^2}{(g_++g_-+g_+g_-l/M)^2}. \tag{6}$$

During growth, $F>0$, this destabilises if $g_->g_+$, so that steps are fed mainly from behind. The opposite asymmetry, which the usual Ehrlich–Schwoebel barrier against descending a step produces, stabilises the spacing. The imaginary part is $\Omega(\phi_+'+\phi_-')\sin p=\Omega F\sin p$, because $\phi_++\phi_-=Fw$. It makes the pattern drift along the train and does not affect its amplitude.

### Transfer between steps

In the uniform train all $m_n$ vanish, so the change of $R$ multiplies zero at first order. Set $\Gamma_s=1/R(l)$. Step $n$ gains $\Gamma_s(m_{n+1}-m_n)$ from the front and $-\Gamma_s(m_n-m_{n-1})$ from behind. Together,

$$\Omega\Gamma_s(m_{n+1}-2m_n+m_{n-1})=-2\Omega\Gamma_s s\,m_n .$$

Inserting (1) for $m_n=\mu_n/\theta$ gives $-Cs^2X_n$, where

$$C=\frac{4\Omega^2\Gamma_sU''}{\theta},\qquad \Gamma_s=\frac{g_+g_-}{g_++g_-+g_+g_-l/M}. \tag{7}$$

The second factor of $s$ is the price of conservation. An atom that leaves one step must enter the next, and in a long wave neighbouring steps have nearly equal chemical potentials, so little is transferred.

## Why the first two shapes agree

Suppose the speed of a step is any smooth function of its two adjacent widths, $v_n=f(w_{n-1},w_n)$. Its linear growth rate is

$$\lambda=f_1(1-e^{-ip})+f_2(e^{ip}-1),\qquad \mathrm{Re}\,\lambda=(f_1-f_2)\,s, \tag{8}$$

where $f_1$ and $f_2$ are the derivatives with respect to the two arguments. The shape $s$ is the only one such a law can produce. The deposit obeys a law of this kind, and so does direct exchange with nearest-neighbour repulsion. Transfer over terraces does not: it involves $\mu_{n\pm1}$, and hence the widths $w_{n-2}$ and $w_{n+1}$ as well.

## Weighing the contributions

The sum is

$$\mathrm{Re}\,\lambda=(B-A)s-Cs^2,\qquad 0\le s\le2. \tag{9}$$

With $C=0$, the train is unstable for $B>A$, and pairing is then fastest. At $B=A$ all modes are marginal in this linear model. For $B<A$ all modes with $p\ne0$ decay.

With $C>0$ and $B>A$, the derivative $(B-A)-2Cs$ vanishes at

$$s_*=\frac{B-A}{2C}. \tag{10}$$

If $s_*<2$, this is the fastest mode, and its rate is $(B-A)^2/(4C)$. If $s_*\ge2$, the rate rises up to the end of the range and pairing wins. Pairing therefore needs $B-A\ge4C$. Since (3) and (7) give $C/A=2\Gamma_s/\Gamma_v$, the condition reads

$$\frac BA\ge1+8\,\frac{\Gamma_s}{\Gamma_v}. \tag{11}$$

Between $B/A=1$ and this value the train is unstable but selects a longer wave. Near the lower end $s_*\simeq p^2/2$, so $p\simeq\sqrt{(B-A)/C}$ and the wavelength $2\pi l/p$ diverges. Within the nearest-neighbour model, pairing at every unstable setting thus requires $C=0$.

One-sided attachment provides that limit. As $g_+\to0$, equation (7) gives $\Gamma_s\to0$, while (6) gives $B\to\Omega F$. An edge that accepts no atoms from its lower terrace cannot emit any there either, so the link between steps is cut while the destabilisation survives. This is the opening example. It assumes, as the model does throughout, that adatoms cannot cross a step without attaching to it. Such crossings would connect the terraces even at $g_+=0$, and near threshold they could again favour a longer wave.

Equation (10) also separates two meanings of "changing to vapour exchange". If vapour exchange replaces transfer over terraces, $C$ falls but $A$ rises; selection moves towards pairing only if $B-A$ stays positive and the ratio $(B-A)/C$ increases. If it is added while $F$, $g_\pm$ and $M$ are held fixed, $B$ and $C$ stay the same and $A$ rises; a selected wavelength above $2l$ then becomes longer, until the train turns stable at $A=B$. Nor is vapour exchange necessary for pairing: with $A=0$, pairing still wins if $B\ge4C$.

## Numbers for a growing silicon carbide surface

Take the (111) face of cubic SiC, whose successive bilayer steps are equivalent. Rough values are a bilayer height of 0.25 nm and an area $\Omega=0.082$ nm² per SiC unit. The temperature is 1650 K, so $\theta=0.1422$ eV. The off-cut is 4 degrees and the film grows at 3 µm/h, or $3000/3600=0.833$ nm/s. Then

$$l=\frac{0.25}{\tan4^\circ}=3.575\ \text{nm},\qquad v=\frac{0.833}{\tan4^\circ}=11.9\ \text{nm/s}.$$

Let 80% of the growth pass through the terraces, so $F=0.8\times0.833/(0.25\times0.082)=32.5$ nm⁻² s⁻¹ and $\Omega F=2.667$ s⁻¹. The repulsion strength is chosen as $G=0.05$ eV nm, which gives $U''=6G/l^4=0.001836$ eV/nm³. With $\Gamma_v=4000$ nm⁻¹ s⁻¹,

$$A=\frac{2(0.082)^2(4000)(0.001836)}{0.1422}=0.695\ \text{s}^{-1}.$$

Let $M=10^5$ s⁻¹. Two trains share all these values and differ in attachment.

**Weak transfer.** Take $g_+=125$ and $g_-=500$ nm⁻¹ s⁻¹. The denominator in (7) is $625+2.2=627.2$, so $\Gamma_s=62500/627.2=99.6$ nm⁻¹ s⁻¹. Then

$$B=2.667\,\frac{500^2-125^2}{627.2^2}=1.589\ \text{s}^{-1},\qquad C=2A\frac{\Gamma_s}{\Gamma_v}=0.0346\ \text{s}^{-1}.$$

The ratio $B/A=2.29$ exceeds the 1.20 required by (11). Pairing is fastest, with wavelength $2l=7.15$ nm (71.5 Å) and rate $2(B-A)-4C=1.65$ s⁻¹. The amplitude grows by a factor $e$ in about 0.6 s, while the film gains about two bilayers.

**Strong transfer.** Raise both coefficients twentyfold, to 2500 and 10000 nm⁻¹ s⁻¹. Now $\Gamma_s=1866$ nm⁻¹ s⁻¹, $B=1.394$ s⁻¹ and $C=0.648$ s⁻¹. The ratio $B/A=2.01$ is far below the required 4.73, and

$$s_*=\frac{1.394-0.695}{2\times0.648}=0.539 .$$

Hence $\cos p=0.461$ and $p=62.5^\circ$. The wavelength is $5.76\,l=20.6$ nm (206 Å), and the growth rate is 0.188 s⁻¹. Direct vapour exchange is present at the same strength as before, yet pairing is not selected.

Remove it from this second train, keeping $F$, $g_\pm$ and $M$. Then $s_*=1.394/1.297=1.07$ and the wavelength is $3.82\,l$. Adding vapour exchange has lengthened it from 3.82 to 5.76 terraces. The weak-transfer train selects pairing with or without vapour exchange.

The complete nonlinear velocity law was also followed on a ring of twelve steps, after moving one step by $10^{-5}l$. With weak transfer, pairing had the largest Fourier coefficient after 5 s (with $p$ and $-p$ counted separately), and its mean growth rate was 1.649 s⁻¹, as in (9). With strong transfer, the mode at $60^\circ$, the ring's closest to the predicted maximum, led after 30 s with a rate of 0.187 s⁻¹, again as predicted. These runs concern small disturbances; (9) does not determine whether pairs later merge into larger bunches.

## A second look near threshold

Keep the weak-transfer attachment and raise $\Gamma_v$ to 9056 nm⁻¹ s⁻¹, so that $B/A=1.01$. Now $A=1.573$ s⁻¹ and

$$s_*=\frac{1.589-1.573}{2\times0.0346}\simeq0.23,$$

which gives a wavelength of $9.1\,l$ when the adatom density adjusts instantly. Here $\Gamma_s$ is about 1% of $\Gamma_v$, and this small remainder still decides the selection, because near threshold the two larger terms almost cancel. With one-sided attachment at the same $B/A$, the numerical response selects $2l$.

This delicate window is sensitive to the range of the repulsion. Let all pairs of steps interact through $G/(\text{distance})^2$. The curvature for neighbours $m$ terraces apart is $U''/m^4$, so in (1) the factor $s$ is replaced by

$$K(p)=\sum_{m=1}^{\infty}\frac{1-\cos mp}{m^4}.$$

Differentiating twice gives $K''=\sum_m\cos(mp)/m^2$. For $0\le p\le2\pi$, the function $(\pi-p)^2/4$ has mean $\pi^2/12$ and, after two integrations by parts, cosine coefficients $1/m^2$. Thus $K''=(\pi-p)^2/4-\pi^2/12$. Integrating twice with $K(0)=K'(0)=0$,

$$K=\frac{\pi^2p^2}{12}-\frac{\pi p^3}{12}+\frac{p^4}{48}=\frac{p^2(2\pi-p)^2}{48}. \tag{12}$$

The ratio $K/s$ is $\pi^2/6=1.645$ for long waves and $\pi^4/96=1.015$ at pairing. To see that it falls throughout, put $q=\pi-p$. Then $\sqrt{K/s}$ is proportional to $(\pi^2-q^2)/\cos(q/2)$, whose logarithmic derivative in $q$ is

$$-\frac{2q}{\pi^2-q^2}+\frac12\tan\frac q2=\sum_{k=3,5,\dots}\frac{2q}{k^2\pi^2-q^2}>0\qquad(0<q<\pi).$$

The expansion of the tangent in its poles was used; its $k=1$ term cancels the first term. So $K/s$ rises with $q$ and falls with $p$. Distant neighbours stiffen long waves more than pairs.

The growth rate becomes

$$\mathrm{Re}\,\lambda=Bs-(A+Cs)K. \tag{13}$$

For $C=0$ it equals $s(B-AK/s)$. Wherever the bracket is positive, both factors increase with $p$, so pairing remains fastest whenever this train is unstable. The threshold is now crossed first at pairing, at $B/A=1.015$.

With the weak-transfer values, the $B/A$ needed for instability falls from 1.63 at $p=0.03$ to 1.12 at $p=\pi$, and it decreased from each point to the next on a grid of 400 phases spanning this range. A small $C$ therefore need not open a long-wave window. In the near-threshold train, pairing would need $B/A=1.015(1+4\times99.6/9056)=1.06$. The actual 1.01 is too small, and no growing mode is found: the nine-terrace wave of the nearest-neighbour model disappears.

## Beside the real surface

The temperature, off-cut and growth rate are meant as rough values for vapour epitaxy of SiC. The repulsion, the exchange rates and the asymmetry are chosen, not measured, so the wavelengths illustrate the mechanism and do not predict a particular film. The choice also carries a condition on the supply. The 20% of growth that enters steps directly implies $\Delta/\theta=0.2\times11.9/(0.082\times4000)=0.007$, whereas the adatom excess $u$ on the terraces is about 0.19 with weak transfer and 0.01 with strong transfer. A single vapour species so close to equilibrium with the steps could not also feed the terraces. The example therefore assumes a separate terrace supply held further from equilibrium, such as a precursor that decomposes irreversibly there. Elastic repulsion on a real crystal extends beyond nearest neighbours. With (13), the weak-transfer pairing rate changes from 1.65 to 1.63 s⁻¹, while the strong-transfer wavelength grows from $5.76\,l$ to $7.07\,l$, an increase of 23%, and its largest growth rate falls from 0.188 to 0.068 s⁻¹. Terrace desorption with an assumed desorption length of 300 nm has an equilibrium rate $M/(300\ \text{nm})^2=1.1$ nm⁻² s⁻¹. If $F$ is taken as the deposit left after this is subtracted, desorption lowers the pairing rate by 2.5% and leaves the strong-transfer wavelength at $5.76\,l$. If $F$ is instead the full landing rate, the pairing rate falls by 9.0% and that wavelength becomes $5.99\,l$. These changes are small only because the assumed length is long, since the desorption rate varies as its inverse square. At 100 nm the pairing rate falls by 21% in the first reading of $F$ and by 74% in the second, with strong-transfer wavelengths of $5.81\,l$ and $9.8\,l$. At 30 nm, in the first reading, the pairing mode of the weak-transfer train decays. The desorption rate for 300 nm shows how strong the chosen $\Gamma_v$ is: it equals the equilibrium desorption from a strip of terrace 3600 nm wide, so steps must exchange with the vapour far more readily than terraces do. In the weak-transfer train they must also exchange with the vapour more readily than with their own terraces, since $\Gamma_v/(g_++g_-)=6.4$. Elemental silicon vapour could not supply this rate by direct impact alone: on a step strip 0.3 nm wide, with every atom sticking, it would need an equilibrium pressure of about 1 Pa, whereas the vapour pressure of pure silicon at 1650 K is only about 0.02 to 0.03 Pa. At that pressure the capture strip would have to be 12 to 16 nm wide, several times the terrace width, so the chosen $\Gamma_v$ would require more abundant gas species. The finite response time of the adatoms, for $c_0=0.01$ nm⁻² and fast diffusion, lowers the pairing rate by 0.14%. It matters more near threshold. For long waves it adds about 0.006 s⁻¹ to the coefficient of $s$, over a third of $B-A$ in the near-threshold train; with nearest-neighbour repulsion the selected wavelength there shortens from $9.1\,l$ to about $8.1\,l$, and the growth rate rises from 0.0018 to about 0.003 s⁻¹. Step meandering, nucleation on terraces and separate silicon and carbon species are not sized here. If alternate terraces are inequivalent, as can occur in hexagonal polytypes, alternate steps may move at different speeds even at equal spacing; pairing is then no proof of this instability.

For equivalent straight steps with nearest-neighbour repulsion, the quantities to compare are $B/A$ and $1+8\Gamma_s/\Gamma_v$. Raising the vapour exchange rate alone lowers both, but it never helps pairing: the condition is equivalent to $B\ge A+4C$, and only $A$ rises. The numerical output lists both quantities for the weak-transfer and strong-transfer trains.

## Table of computed values

```
Temperature: 1650 K
Thermal energy theta: 0.14219 eV
Bilayer height (rough): 0.25 nm
Area per SiC unit (rough): 0.082 nm^2
Off-cut: 4 degree
Film growth rate: 3 micrometre/h
Terrace width l: 3.5752 nm
Step speed: 11.917 nm/s
Share of growth through terraces: 0.8
Terrace flux F: 32.52 1/(nm^2 s)
Repulsion strength G: 0.05 eV nm
Repulsion curvature U'': 0.0018363 eV/nm^3
Transport M = D c0: 1e+05 1/s
Direct exchange Gamma_v: 4000 1/(nm s)
Weak surface exchange: g+ = 125, g- = 500 1/(nm s)
Weak: Gamma_s: 99.644 1/(nm s)
Weak: B = 1.5886, A = 0.6947, C = 0.0346 1/s
Weak: B/A = 2.2868; pairing needs 1.1993
Weak: selected phase: 180 degree
Weak: wavelength / l: 2
Weak: wavelength = 7.150 nm = 71.50 angstrom
Weak: largest growth rate: 1.6494 1/s
Strong surface exchange: g+ = 2500, g- = 10000 1/(nm s)
Strong: Gamma_s: 1866.5 1/(nm s)
Strong: B = 1.3936, A = 0.6947, C = 0.6483 1/s
Strong: B/A = 2.0060; pairing needs 4.7331
Strong: selected phase: 62.547 degree
Strong: wavelength / l: 5.7557
Strong: wavelength = 20.577 nm = 205.77 angstrom
Strong: largest growth rate: 0.18834 1/s
Weak: growth rate in nonlinear run: 1.6494 1/s
Strong: 60-degree rate in nonlinear run: 0.18736 1/s
Strong: 60-degree rate from formula: 0.18736 1/s
Strong without vapour: wavelength / l: 3.8182
Weak without vapour: wavelength / l: 2
One-sided, B/A = 1.01: wavelength / l: 2
Weak kinetics, B/A = 1.01: Gamma_v: 9056.5 1/(nm s)
Weak kinetics, B/A = 1.01: wavelength / l: 9.138
All pairs, B/A = 1.01: largest rate at p > 0: -9.5033e-08 1/s
All pairs, weak: critical B/A at pairing: 1.1158
All pairs, weak: critical B/A at p = 0.03: 1.6294
All pairs, weak: pairing rate: 1.627 1/s
All pairs, strong: wavelength / l: 7.0727
Desorption length for error estimate: 300 nm
Desorption: change of weak pairing rate: -2.4734 percent
Desorption: strong wavelength / l: 5.7623
Equilibrium adatom density c0: 0.01 1/nm^2
Adatom retardation: change of pairing rate: -0.13526 percent
Weak: mean terrace supersaturation: 0.18602
```
